# Flux-tunable gap of a topological-insulator wire with a Dirac surface: a program that tests the result

```python
"""
Result under test: the surface bands of a topological-insulator cylinder are
    E = +/- hbar v sqrt(k^2 + ((nu + eta)/R)^2),  nu = +/-1/2, +/-3/2, ...
so the gap is 2 pi hbar v / P at zero flux and closes at eta = 1/2.
Symbols: P = 2 pi R perimeter, eta = flux/(h/e), k axial wave number,
m = bulk half-gap, a = nu/r + eta r/R^2 (azimuthal kinetic wave number).
The bulk Dirac model is H = hbar v tau_x sigma.(k + eA/hbar) + M(r) tau_z,
with M = -m inside and M -> +infinity outside. Energies are in eV, lengths in nm.
The unprojected radial equation is solved by power series and compared with the bands.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, ive

hbar_v = 0.3
perimeter = 40.0
half_gap_bulk = 0.15
g_surface = 10.0
fermi_offset = 0.1
radius = perimeter / (2 * np.pi)
spacing = hbar_v / radius

identity = np.eye(2, dtype=complex)
pauli_x = np.array([[0, 1], [1, 0]], dtype=complex)
pauli_y = np.array([[0, -1j], [1j, 0]])
pauli_z = np.diag([1, -1]).astype(complex)
tx_sx = np.kron(pauli_x, pauli_x)
tx_sy = np.kron(pauli_x, pauli_y)
tx_sz = np.kron(pauli_x, pauli_z)
t_z = np.kron(pauli_z, identity)
s_z = np.kron(identity, pauli_z)
tz_sz = np.kron(pauli_z, pauli_z)
gamma = np.kron(pauli_y, pauli_x)

# Matrix algebra used by the boundary condition, the projection and the series.
assert np.allclose(-1j * tx_sx @ t_z, -gamma)
assert np.allclose(-1j * tx_sx @ tx_sy, s_z)
for operator in (tx_sy, tx_sz, tz_sz):
    assert np.allclose(operator @ gamma, gamma @ operator)
assert np.allclose(s_z @ gamma, -gamma @ s_z)
assert np.allclose(tx_sy @ tx_sz, -tx_sz @ tx_sy)
gamma_values, gamma_vectors = np.linalg.eigh(gamma)
surface_basis = gamma_vectors[:, gamma_values > 0]
projected = surface_basis.conj().T @ (0.7 * tx_sy + 0.4 * tx_sz) @ surface_basis
assert np.allclose(np.linalg.eigvalsh(projected), [-np.hypot(0.7, 0.4), np.hypot(0.7, 0.4)])


def check_rotating_frame():
    """Compare the planar Dirac operator before and after the spin rotation."""
    r, phi = sp.symbols("r phi", positive=True)
    nu, b = sp.Rational(1, 2), sp.Rational(1, 5)
    sx = sp.Matrix([[0, 1], [1, 0]])
    sy = sp.Matrix([[0, -sp.I], [sp.I, 0]])
    chi = sp.Matrix([1 + r**2, 2 + sp.sin(r)]) * sp.exp(sp.I * nu * phi)
    turn = sp.diag(sp.exp(-sp.I * phi / 2), sp.exp(sp.I * phi / 2))
    psi = turn * chi / sp.sqrt(r)
    d_r, d_phi = psi.diff(r), psi.diff(phi)
    p_x = -sp.I * (sp.cos(phi) * d_r - sp.sin(phi) / r * d_phi) - b * r * sp.sin(phi) * psi
    p_y = -sp.I * (sp.sin(phi) * d_r + sp.cos(phi) / r * d_phi) + b * r * sp.cos(phi) * psi
    rotated = turn / sp.sqrt(r) * (-sp.I * sx * chi.diff(r) + (nu / r + b * r) * sy * chi)
    difference = sp.lambdify((r, phi), sx * p_x + sy * p_y - rotated, "numpy")
    spinor = sp.lambdify((r, phi), psi, "numpy")
    for point in ((1.3, 0.7), (2.1, 4.4)):
        assert np.max(np.abs(difference(*point))) < 1e-11
        # Half-integer nu gives a spinor that returns to itself after one turn.
        turned = spinor(point[0], point[1] + 2 * np.pi)
        assert np.max(np.abs(turned - spinor(*point))) < 1e-11


check_rotating_frame()


def radial_matrix(energy, k, m, extra=None):
    """Part of the radial equation that does not depend on r."""
    inner = energy * np.eye(4) - hbar_v * k * tx_sz + m * t_z
    if extra is not None:
        inner = inner - extra
    return 1j * tx_sx @ inner / hbar_v


def regular_solutions(energy, nu, eta, k, m, extra=None, fraction=1.0):
    """Power series at r = fraction * R of the two solutions regular on the axis."""
    fixed = radius * fraction * radial_matrix(energy, k, m, extra)
    spin = np.array([1.0, -1.0, 1.0, -1.0])[:, None]
    flux_part = eta * fraction**2 * spin
    previous = np.zeros((4, 2), dtype=complex)
    term = np.zeros((4, 2), dtype=complex)
    if nu > 0:
        term[0, 0] = term[2, 1] = 1
    else:
        term[3, 0] = term[1, 1] = 1j
    total = term.copy()
    offset = abs(nu) - nu * spin
    for n in range(1, 80 + int(3 * m * radius / hbar_v)):
        following = (fixed @ term + flux_part * previous) / (n + offset)
        previous, term = term, following
        total += term
    assert np.max(np.abs(term)) < 1e-13 * np.max(np.abs(total))
    return total * fraction**abs(nu)


def check_series():
    """Integrate the radial equation directly once, with flux and finite k."""
    nu, eta, k, energy = -0.5, 0.25, 0.1, 0.03
    fixed = radial_matrix(energy, k, half_gap_bulk)
    start = regular_solutions(energy, nu, eta, k, half_gap_bulk, fraction=0.3)

    def slope(r, y):
        a = nu / r + eta * r / radius**2
        return ((fixed - 1j * a * tx_sx @ tx_sy) @ y.reshape(4, 2)).ravel()

    run = solve_ivp(slope, (0.3 * radius, radius), start.ravel(), method="DOP853",
                    rtol=1e-9, atol=1e-11)
    end = regular_solutions(energy, nu, eta, k, half_gap_bulk)
    assert run.success
    assert np.max(np.abs(run.y[:, -1].reshape(4, 2) - end)) < 1e-6 * np.max(np.abs(end))


check_series()


def wall_mismatch(energy, nu, eta, k, m, extra=None):
    """Gamma = -1 parts of the two regular solutions at r = R."""
    end = regular_solutions(energy, nu, eta, k, m, extra)
    return np.array([end[0] + 1j * end[3], end[1] + 1j * end[2]])


def signed_level(nu, eta, m, extra=None):
    """Surface level at k = 0 in the block (upper spin-up, lower spin-down)."""
    return brentq(lambda e: wall_mismatch(e, nu, eta, 0.0, m, extra)[0, 0].real,
                  -0.13, 0.13, xtol=1e-10)


def positive_level(nu, eta, k, m, low, high):
    """Positive surface level at finite k from the full four-component problem."""
    return brentq(lambda e: np.linalg.det(wall_mismatch(e, nu, eta, k, m)).imag,
                  low, high, xtol=1e-10)


def band(nu, eta, k):
    return np.hypot(spacing * (nu + eta), hbar_v * k)


# Thin-surface limit: linear extrapolation in 1/m removes the first-order depth effect.
worst_thin_error = 0.0
for nu, eta in ((0.5, 0.0), (-0.5, 0.0), (-0.5, 0.25), (-0.5, 0.5), (-1.5, 0.25)):
    limit = 2 * signed_level(nu, eta, 4.0) - signed_level(nu, eta, 2.0)
    worst_thin_error = max(worst_thin_error, abs(limit - spacing * (nu + eta)))
for nu, eta, k in ((-0.5, 0.0, 0.08), (-0.5, 0.5, 0.05)):
    expected = band(nu, eta, k)
    pair = [positive_level(nu, eta, k, m, 0.5 * expected, 1.5 * expected)
            for m in (2.0, 4.0)]
    worst_thin_error = max(worst_thin_error, abs(2 * pair[1] - pair[0] - expected))
assert worst_thin_error < 2e-3 * spacing


# Zero-flux level from Bessel functions of single-valued spinors in the fixed frame.
def bessel_condition(energy, m):
    x = np.sqrt(m**2 - energy**2) * radius / hbar_v
    return np.sqrt((m + energy) / (m - energy)) - ive(0, x) / ive(1, x)


level_thick = brentq(bessel_condition, 1e-4, 0.14, args=(half_gap_bulk,))
assert abs(signed_level(0.5, 0.0, half_gap_bulk) - level_thick) < 1e-6
assert abs(signed_level(-0.5, 0.0, half_gap_bulk) + level_thick) < 1e-6

# The relation between E(k) and E(0) also holds for a surface state of finite depth.
base = abs(signed_level(-0.5, 0.25, half_gap_bulk))
moving = positive_level(-0.5, 0.25, 0.1, half_gap_bulk, base, 0.1)
assert abs(moving - np.hypot(base, hbar_v * 0.1)) < 1e-6


# First-order effects of the penetration depth on the gap and on its closing.
def closing_flux(m):
    return brentq(lambda eta: wall_mismatch(0.0, -0.5, eta, 0.0, m)[0, 0].real,
                  0.4, 1.2, xtol=1e-9)


depth_ratio = hbar_v / (4.0 * 2 * radius)
gap_growth = brentq(bessel_condition, 1e-4, 0.1, args=(4.0,)) / (spacing / 2) - 1
assert abs(gap_growth / depth_ratio - 1) < 0.05
assert abs((2 * closing_flux(4.0) - 1) / (2 * depth_ratio) - 1) < 0.05
closing_thick = closing_flux(half_gap_bulk)
decay_length = hbar_v / half_gap_bulk
gap_first_order = spacing * (1 + decay_length / (2 * radius))
closing_first_order = 0.5 * (1 + decay_length / radius)

# Field for half a flux quantum, and the Zeeman energy at that field.
flux_quantum = const.h / const.e * 1e18
area = np.pi * radius**2
field_half = 0.5 * flux_quantum / area
bohr_magneton = const.value("Bohr magneton in eV/T")
zeeman = 0.5 * g_surface * bohr_magneton * field_half
plain = signed_level(-0.5, 0.25, half_gap_bulk)
shift_unequal = signed_level(-0.5, 0.25, half_gap_bulk, zeeman * tz_sz) - plain
assert abs(shift_unequal - zeeman) < 1e-6
thin_plain = signed_level(-0.5, 0.25, 4.0)
shift_equal = signed_level(-0.5, 0.25, 4.0, zeeman * s_z) - thin_plain
assert abs(shift_equal) < 0.01 * zeeman
zeeman_ratio = 2 * zeeman / spacing
closing_zeeman = (0.5 / (1 + zeeman_ratio), 0.5 / (1 - zeeman_ratio))

# Channels: a formula count against upward crossings of diagonalized bands.
nu_values = np.arange(-20, 20) + 0.5


def channels(energy, eta):
    thresholds = spacing * np.abs(nu_values + eta)
    return np.sum(np.abs(np.atleast_1d(energy))[:, None] > thresholds, axis=1)


def crossing_count(energy, eta):
    k_grid = np.linspace(-1.0, 1.0, 402)
    count = 0
    for nu in np.arange(-5, 5) + 0.5:
        matrices = (hbar_v * k_grid[:, None, None] * pauli_x
                    + spacing * (nu + eta) * pauli_z)
        upper = np.linalg.eigvalsh(matrices)[:, 1]
        count += np.sum((upper[:-1] < energy) & (upper[1:] >= energy))
    return int(count)


for energy in (0.015, 0.06, fermi_offset):
    for eta in (0.0, 0.25, 0.5):
        assert crossing_count(energy, eta) == channels(energy, eta)[0]
modes_zero = int(channels(fermi_offset, 0.0)[0])
modes_half = int(channels(fermi_offset, 0.5)[0])
resistance_quantum = const.h / const.e**2 / 1e3

# Thermal ballistic conductance in e^2/h with the chemical potential at E = 0.
boltzmann = const.k / const.e


def conductance(eta, temperature):
    thresholds = spacing * np.abs(nu_values + eta)
    return np.sum(2 * expit(-thresholds / (boltzmann * temperature)))


thermal = boltzmann * 300
grid = np.linspace(-0.8, 0.8, 160001)
middle = 0.5 * (grid[1:] + grid[:-1])
weight = 1 / (4 * thermal * np.cosh(middle / (2 * thermal))**2)
for eta in (0.0, 0.25, 0.5):
    integral = np.sum(channels(middle, eta) * weight) * (grid[1] - grid[0])
    assert abs(integral - conductance(eta, 300)) < 1e-3


def gap(eta):
    return 2 * np.min(band(nu_values, eta, 0.0))


print(f"hbar v = {hbar_v:.2f} eV nm")
print(f"perimeter of the surface path = {perimeter:.1f} nm")
print(f"radius = {radius:.3f} nm")
print(f"azimuthal level spacing 2 pi hbar v/P = {1e3*spacing:.2f} meV")
print(f"lowest level at zero flux = {1e3*gap(0)/2:.2f} meV")
print(f"second level at zero flux = {1e3*band(1.5, 0, 0):.2f} meV")
print(f"gap at zero flux = {1e3*gap(0):.2f} meV = {gap(0):.5f} eV")
print(f"gap at quarter flux quantum = {1e3*gap(0.25):.2f} meV")
print(f"gap at half flux quantum = {1e3*gap(0.5):.2f} meV")
print(f"gap at one flux quantum = {1e3*gap(1.0):.2f} meV")
print(f"largest thin-limit error of the bands = {1e3*worst_thin_error:.4f} meV")
print(f"flux quantum h/e = {flux_quantum:.1f} T nm^2")
print(f"cross-section area = {area:.1f} nm^2")
print(f"field for half a flux quantum = {field_half:.2f} T")
print("-- finite depth, 40 nm taken as the physical perimeter --")
print(f"bulk half-gap (rough) = {half_gap_bulk:.2f} eV")
print(f"amplitude decay length = {decay_length:.2f} nm")
print(f"mean depth, first order = {decay_length/2:.2f} nm")
print(f"gap at zero flux, first order = {1e3*gap_first_order:.2f} meV")
print(f"gap at zero flux, full bulk model = {2e3*level_thick:.2f} meV")
print(f"closing flux, first order = {closing_first_order:.3f} h/e")
print(f"closing flux, full bulk model = {closing_thick:.3f} h/e")
print(f"closing field, full bulk model = {closing_thick*flux_quantum/area:.2f} T")
print("-- Zeeman coupling, thin surface --")
print(f"surface g factor (assumed, rough) = {g_surface:.0f}")
print(f"Zeeman energy at the half-flux field = {1e3*zeeman:.2f} meV")
print(f"closing flux, positive coupling = {closing_zeeman[0]:.3f} h/e")
print(f"closing flux, negative coupling = {closing_zeeman[1]:.3f} h/e")
print("-- temperature, thin surface, chemical potential at the Dirac point --")
for temperature in (4, 300):
    print(f"k_B T at {temperature} K = {1e3*boltzmann*temperature:.3f} meV")
    print(f"conductance at {temperature} K, zero flux = {conductance(0, temperature):.3g} e^2/h")
    print(f"conductance at {temperature} K, half flux = {conductance(0.5, temperature):.3g} e^2/h")
print("-- Fermi level away from the Dirac point, thin surface, zero temperature --")
print(f"Fermi level offset = {fermi_offset:.2f} eV")
print(f"channels at zero flux = {modes_zero}")
print(f"channels at half flux = {modes_half}")
print(f"resistance quantum h/e^2 = {resistance_quantum:.3f} kohm")
print(f"ballistic resistance at zero flux = {resistance_quantum/modes_zero:.2f} kohm")
print(f"ballistic resistance at half flux = {resistance_quantum/modes_half:.2f} kohm")
print("all assertions hold")
```

Printed output:

```
hbar v = 0.30 eV nm
perimeter of the surface path = 40.0 nm
radius = 6.366 nm
azimuthal level spacing 2 pi hbar v/P = 47.12 meV
lowest level at zero flux = 23.56 meV
second level at zero flux = 70.69 meV
gap at zero flux = 47.12 meV = 0.04712 eV
gap at quarter flux quantum = 23.56 meV
gap at half flux quantum = 0.00 meV
gap at one flux quantum = 47.12 meV
largest thin-limit error of the bands = 0.0103 meV
flux quantum h/e = 4135.7 T nm^2
cross-section area = 127.3 nm^2
field for half a flux quantum = 16.24 T
-- finite depth, 40 nm taken as the physical perimeter --
bulk half-gap (rough) = 0.15 eV
amplitude decay length = 2.00 nm
mean depth, first order = 1.00 nm
gap at zero flux, first order = 54.53 meV
gap at zero flux, full bulk model = 59.29 meV
closing flux, first order = 0.657 h/e
closing flux, full bulk model = 0.747 h/e
closing field, full bulk model = 24.26 T
-- Zeeman coupling, thin surface --
surface g factor (assumed, rough) = 10
Zeeman energy at the half-flux field = 4.70 meV
closing flux, positive coupling = 0.417 h/e
closing flux, negative coupling = 0.625 h/e
-- temperature, thin surface, chemical potential at the Dirac point --
k_B T at 4 K = 0.345 meV
conductance at 4 K, zero flux = 8.23e-30 e^2/h
conductance at 4 K, half flux = 1 e^2/h
k_B T at 300 K = 25.852 meV
conductance at 300 K, zero flux = 1.44 e^2/h
conductance at 300 K, half flux = 1.68 e^2/h
-- Fermi level away from the Dirac point, thin surface, zero temperature --
Fermi level offset = 0.10 eV
channels at zero flux = 4
channels at half flux = 5
resistance quantum h/e^2 = 25.813 kohm
ballistic resistance at zero flux = 6.45 kohm
ballistic resistance at half flux = 5.16 kohm
all assertions hold
```
